# Static Coulomb-Hole Shift of a Minority Hole and Its Suppressed Exchange

A heavily n-doped semiconductor contains a degenerate electron gas of density $n$ and one minority hole, of charge $+1$, at the valence-band edge. The task is to find how the gas changes the energy of the hole relative to the undoped crystal, and to decide whether the hole exchanges with the majority electrons.

The algebra is in atomic units ($\hbar=e=m_0=4\pi\epsilon_0=1$). The undoped crystal is a medium of dielectric constant $\varepsilon$. The electrons fill one isotropic valley of mass $m$ at zero temperature. The donors are first smeared into a uniform positive background, so their potential and that of the undisturbed gas cancel and no average electrostatic shift remains.

## (a) What does it cost to polarise the gas?

**Question.** Let the hole be so heavy that it acts as a fixed charge. Express its energy through the potential $\phi_{\rm ind}(0)$ that the disturbed gas produces at its position.

**Solution.** Give the fixed charge the value $\lambda$ and raise $\lambda$ from 0 to 1. The derivative of the ground-state energy with respect to $\lambda$ is the expectation value of the derivative of the Hamiltonian, which is the potential of the gas at the charge. In linear response this potential is $\lambda\phi_{\rm ind}(0)$, so

$$E=\int_0^1 d\lambda\,\lambda\,\phi_{\rm ind}(0)=\tfrac12\phi_{\rm ind}(0).$$

The interaction of the full charge with its cloud is $\phi_{\rm ind}(0)$, which is negative. Half of this gain is paid back as the energy needed to form the cloud.

## (b) The static shift

**Question.** Find $\phi_{\rm ind}(0)$ and the shift in the Thomas-Fermi approximation. How is the cost of the cloud divided between kinetic and Coulomb energy?

**Solution.** With two spins, $n=k_F^3/(3\pi^2)$ and $\mu=k_F^2/(2m)$. Hence

$$\frac{dn}{d\mu}=\frac{k_F^2/\pi^2}{k_F/m}=\frac{mk_F}{\pi^2}.$$

An electron has potential energy $-\phi$ in the total potential $\phi$. At constant $\mu$ the local Fermi energy rises by $\phi$, and the density by $\delta n=(dn/d\mu)\phi$. This cloud has charge density $-\delta n$, so Poisson's equation gives

$$\nabla^2\phi_{\rm ind}=\frac{4\pi}{\varepsilon}\delta n=\kappa^2\phi,\qquad
\kappa^2=\frac{4\pi}{\varepsilon}\frac{dn}{d\mu}=\frac{4mk_F}{\pi\varepsilon}.$$

Away from the hole, $u=r\phi$ obeys $u''=\kappa^2u$. It must decay at large $r$ and approach $1/\varepsilon$ at the bare charge. Therefore

$$\phi=\frac{e^{-\kappa r}}{\varepsilon r},\qquad
\phi_{\rm ind}(0)=\lim_{r\to0}\frac{e^{-\kappa r}-1}{\varepsilon r}=-\frac{\kappa}{\varepsilon},$$

$$\boxed{\Delta E_h=-\frac{\kappa}{2\varepsilon}}$$

For the cost, use $\delta n=\kappa^2\varepsilon\phi/(4\pi)$. The Coulomb energy of the cloud with itself is

$$\tfrac12\int(-\delta n)\phi_{\rm ind}\,d^3r
=\frac{\kappa^2}{2\varepsilon}\int_0^\infty(e^{-\kappa r}-e^{-2\kappa r})dr
=\frac{\kappa^2}{2\varepsilon}\left(\frac1\kappa-\frac1{2\kappa}\right)=\frac{\kappa}{4\varepsilon}.$$

The term of the kinetic energy linear in $\delta n$ is $\mu\int\delta n\,d^3r$. It cancels because the cloud is drawn from a distant gas at the same $\mu$. The quadratic term is

$$\frac12\int\frac{\delta n^2}{dn/d\mu}d^3r=\frac{\kappa^2}{2\varepsilon}\int_0^\infty e^{-2\kappa r}dr=\frac{\kappa}{4\varepsilon}.$$

The sum $-\kappa/\varepsilon+\kappa/4\varepsilon+\kappa/4\varepsilon$ returns $-\kappa/2\varepsilon$.

Since $\kappa\propto k_F^{1/2}\propto n^{1/6}$, the Thomas-Fermi shift grows slowly with doping. For $\nu$ equivalent valleys, as in silicon, $k_F=(3\pi^2n/\nu)^{1/3}$ and $dn/d\mu=\nu m_dk_F/\pi^2$, where $m_d$ is the geometric mean of the three principal masses. The shift is still $-\kappa/2\varepsilon$, with $\kappa^2=4\nu m_dk_F/(\pi\varepsilon)$.

## (c) The same shift for a valence electron

**Question.** A hole is a missing valence electron. Which many-electron terms move the valence level, and why is the shift called a Coulomb-hole shift?

**Solution.** Let the gas have excitations of wave vector $\mathbf q$ and energy $\omega$, coupled to a charge with strength $g$; sums over excitations are implied. Second-order perturbation theory gives a fixed charge the energy $-|g|^2/\omega$ for each $\mathbf q$. By part (a) this equals $\tfrac12\Delta W(q)$, where $\Delta W$ is the change of the static screened interaction caused by doping:

$$\Delta W(q)=-\frac{2|g|^2}{\omega}=\frac{4\pi}{\varepsilon}\left[\frac1{q^2+\kappa^2}-\frac1{q^2}\right].$$

The energy of level $v$ is the total energy with an electron in $v$ minus that without it.

- With the electron present, it can make virtual jumps to empty states $f$, each contributing $-|g|^2/(\omega+\epsilon_f-\epsilon_v)$.
- Without it, electrons in filled states $f$ can jump into $v$. Filling $v$ blocks these jumps and contributes $+|g|^2/(\omega+\epsilon_v-\epsilon_f)$.

Each term carries the squared overlap of the cell functions, $|\langle u_f|u_v\rangle|^2$. In the static approximation the level differences are dropped against $\omega$. Empty states then contribute $+\frac12\Delta W$ and filled ones $-\frac12\Delta W$, or

$$\Delta\epsilon_v=\tfrac12\sum_{\rm all\ f}|\langle u_f|u_v\rangle|^2\Delta W-\sum_{\rm filled\ f}|\langle u_f|u_v\rangle|^2\Delta W .$$

The first sum is the Coulomb hole and the second is screened exchange. By completeness the first gives $\frac12\Delta W(r{=}0)$. If the long-wave overlaps stay within the filled valence band, the second gives $-\Delta W(r{=}0)$. With $\Delta W(r{=}0)=-\kappa/\varepsilon$,

$$\Delta\epsilon_v=-\tfrac12\Delta W(r{=}0)=+\frac{\kappa}{2\varepsilon}.$$

The valence edge rises, and the hole energy, which is $-\epsilon_v$, falls by the same amount. Seen as one particle in an otherwise empty hole band, the hole has just the Coulomb-hole term $\frac12\Delta W$. The exchange in the electron picture is with the filled valence band, not with the majority electrons.

## (d) Exchange with the majority electrons

**Question.** Does the hole exchange with the conduction electrons? Estimate what is left in a direct-gap crystal, and compare it with the exchange felt by a conduction electron.

**Solution.** In the effective-mass model, electron and hole are distinguishable particles. Their joint state need not be antisymmetric under interchange of the two, so there is no exchange term. In the crystal both bands hold identical electrons, and a valence electron exchanges with conduction electrons of its own spin:

$$\Sigma_x=-\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac{4\pi}{\varepsilon_\infty k^2}\,|\langle u_{v0}|u_{c\mathbf k}\rangle|^2 .$$

The energy transfer is about the gap $E_g$, far above the phonon energies, so the ions cannot follow. The high-frequency constant $\varepsilon_\infty$ then serves as an estimate of the electronic screening. Screening by the carriers is left out because $E_g$ is also far above the plasma energy of the gas, $\sqrt{4\pi n/(m\varepsilon_\infty)}$, which is about 0.36 eV in the example of part (f). The gas hardly responds at such a high frequency.

At $k=0$ the cell functions are orthogonal. The term $\mathbf k\cdot\mathbf p$ mixes them, and to first order

$$\langle u_{v0}|u_{c\mathbf k}\rangle=\frac{\mathbf k\cdot\mathbf p_{vc}}{E_g}\equiv\mathbf k\cdot\mathbf r_{cv}.$$

The square averages over directions to $k^2r_{cv}^2/3$, which cancels the $1/k^2$ of the Coulomb interaction. The Fermi sphere holds $n/2$ electrons of one spin, so

$$\Sigma_x\simeq-\frac{4\pi r_{cv}^2}{3\varepsilon_\infty}\,\frac n2=-\frac{2\pi r_{cv}^2n}{3\varepsilon_\infty}.$$

The length $r_{cv}$ follows from the electron mass. In a model with one $s$-like conduction and three $p$-like valence functions, second-order perturbation theory gives $1/m=1+2p^2/E_g$. Hence $r_{cv}^2=p^2/E_g^2=(1/m-1)/(2E_g)$.

For an electron at the bottom of the conduction band the overlap is near one. The energy transfer is then much smaller than the gap, and screening by the carriers and the lattice would reduce the exchange. With $\varepsilon_\infty$ as the only screening,

$$\Sigma_x\simeq-\frac{4\pi}{\varepsilon_\infty}\,\frac{4\pi k_F}{(2\pi)^3}=-\frac{2k_F}{\pi\varepsilon_\infty}.$$

Exchange with the majority electrons is thus suppressed by orthogonality, not strictly absent. The remainder lowers the valence level and raises the hole energy. Variations of the charge within a cell add a contact term of rough size $\frac12n\Omega J$, with $\Omega$ the cell volume and $J$ an exchange integral within the cell.

In an indirect crystal the valley lies at a large wave vector $k_0\gg k_F$, so the Coulomb factor stays finite. Components at $\mathbf k_0+\mathbf G$, with $\mathbf G$ a reciprocal lattice vector, can then matter as much as the one at $\mathbf k_0$. Each contributes an exchange proportional to $n$ if its overlap is nonzero at the valley centre. In silicon symmetry makes the overlap for $\mathbf G=0$ vanish there, but other components remain. At such short wavelengths the crystal screens less than $\varepsilon_\infty$ suggests.

In the direct-gap crystal, the $\mathbf k\cdot\mathbf p$ mixing also corrects part (c). Let $s(q)$ be the weight of $u_v$ in the conduction band at $\mathbf q$. The filled-band sum is then $1-s$, and $\Delta\epsilon_v$ changes by $\int s\,\Delta W\,d^3q/(2\pi)^3$. Diagonalizing the two coupled levels and averaging over directions gives $s=\frac16[1-(1+4q^2r_{cv}^2)^{-1/2}]$. For $\kappa r_{cv}\ll1$, with $y=2qr_{cv}$,

$$\int_0^\infty\frac{s\,dq}{q^2+\kappa^2}\simeq\frac{r_{cv}}3\int_0^\infty\frac{dy}{y^2}\left[1-\frac1{\sqrt{1+y^2}}\right]=\frac{r_{cv}}3\left[\frac{\sqrt{1+y^2}-1}{y}\right]_0^\infty=\frac{r_{cv}}3 .$$

The change is $-(2\kappa^2/\pi\varepsilon)(r_{cv}/3)$, a relative reduction of the shift by $4\kappa r_{cv}/(3\pi)$. Jumps to the conduction band really cost $E_g$ as well as $\omega$. This weakens their half of the correction. The estimate also treats all conduction states as empty; leaving out those filled below $k_F$ makes the static correction smaller still. The integral is also fed by $q\sim1/r_{cv}$, which in the example of part (f) lies beyond $2k_F$, where Thomas-Fermi theory overstates the screening. The formula therefore overestimates the reduction and gives only its order of magnitude.

## (e) A hole that recoils

**Question.** What changes when the hole has a finite mass $M$?

**Solution.** An excitation of wave vector $\mathbf q$ now leaves the hole with kinetic energy $E_q=q^2/2M$:

$$E=-\int\frac{d^3q}{(2\pi)^3}\frac{|g|^2}{\omega+E_q}.$$

Every term is smaller in magnitude than for $M\to\infty$. To this order in the interaction, and with a constant background $\varepsilon$, recoil can only weaken the shift. The static formula needs the important $\omega$ to be well above $E_q$ at $q\sim\kappa$.

To evaluate the sum for a real gas, use partial fractions:

$$\frac1\pi\int_0^\infty du\,\frac{E_q}{u^2+E_q^2}\,\frac{2\omega}{u^2+\omega^2}
=\frac{2\omega E_q}{\pi(\omega^2-E_q^2)}\,\frac\pi2\left(\frac1{E_q}-\frac1\omega\right)=\frac1{\omega+E_q}.$$

At imaginary frequency $iu$, emission and absorption together give the response $-|g|^2[1/(\omega+iu)+1/(\omega-iu)]=-2\omega|g|^2/(\omega^2+u^2)$. This is $(4\pi/q^2)[1/\varepsilon_{\rm tot}(q,iu)-1/\varepsilon]$, so

$$E=\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}\,\frac1\pi\!\int_0^\infty\! du\frac{E_q}{u^2+E_q^2}\left[\frac1{\varepsilon_{\rm tot}(q,iu)}-\frac1\varepsilon\right].$$

For $M\to\infty$ the Lorentzian collapses to $u=0$ with weight $\pi/2$, and the factor $\frac12$ of part (a) returns.

The recoil factor was tested on a ring of six sites with three spinless electrons that do not repel one another (hopping 1), a hole (hopping 0.4) and an electron-hole attraction proportional to $1/(1+d)$ at distance $d$. The second-order energy from exact diagonalization agrees with the formula within 0.2%. It is 0.771 of the value for a fixed hole. The test does not cover the screening of the electrons by one another, which $\varepsilon_{\rm tot}$ describes only approximately.

## (f) Numbers for heavily doped n-type GaN

**Question.** Evaluate the shift for $n=10^{20}\ \mathrm{cm^{-3}}$ and judge the approximations.

**Solution.** GaN has one nearly isotropic conduction valley, a direct gap and heavy holes. Rough typical parameters are $m=0.2$, $M=1.5$, $\varepsilon=9.5$, $\varepsilon_\infty=5.3$ and $E_g=3.4$ eV. With $n=0.1\ \mathrm{nm^{-3}}$ and the Bohr radius $0.0529$ nm,

$$k_F=(3\pi^2\times0.1)^{1/3}=1.436\ \mathrm{nm^{-1}},\qquad
\kappa=\sqrt{\frac{4\times0.2\times1.436}{\pi\times9.5\times0.0529}}=0.853\ \mathrm{nm^{-1}}.$$

The screening length is 1.17 nm (11.7 Å). One hartree times one Bohr radius is 1.44 eV nm, so

$$\Delta E_h=-\frac{1.44\times0.853}{2\times9.5}\ \mathrm{eV}=-0.065\ \mathrm{eV}.$$

The hole gains 0.129 eV from its cloud and pays back 0.032 eV each in kinetic and Coulomb energy. Between $2\times10^{19}$ and $2\times10^{20}\ \mathrm{cm^{-3}}$ the Thomas-Fermi shift goes from $-0.049$ to $-0.073$ eV, a factor $10^{1/6}$.

**Exchange.** Here $r_{cv}=0.212$ nm, and the leading formula gives 0.0026 eV. The full four-band overlap, which grows more slowly than $k$, gives 0.0022 eV. The cell-scale term, with roughly $\Omega=0.023\ \mathrm{nm^3}$ and $J=1$ eV, adds about 0.001 eV. Together they are about 5% of the static shift. A conduction electron at $k=0$ has an exchange energy of magnitude 0.25 eV from the formula of part (d), or 0.24 eV with the four-band overlap, when $\varepsilon_\infty$ is the only screening. Adding static Thomas-Fermi screening by the carriers, with $\varepsilon_\infty$ in $\kappa$, reduces this to about 0.07 eV, still far above the value for the hole.

**Response of the gas.** The corrections below are separate calculations and cannot simply be added.

- The Lindhard response of free electrons replaces $-0.065$ by $-0.052$ eV for a fixed hole. For $q\gg2k_F$ an excitation costs about $q^2/2m$, so the density response falls as $4mn/q^2$, while Thomas-Fermi theory keeps it constant.
- Recoil with $M=1.5$ then gives $-0.048$ eV, and with $M=0.5$ it gives $-0.044$ eV. This indicates the scale of the effect of an anisotropic hole mass.
- Nonlinear Thomas-Fermi screening gives $-0.075$ eV, since the attracted density grows faster than linearly with $\phi$. This 16% increase is too large, because the Thomas-Fermi density diverges at the charge. Quantum electrons keep a finite density there, so their nonlinear increase should be smaller.
- The nonparabolic band raises the mass at the Fermi level to 0.226 and gives $-0.069$ eV.
- Static band mixing with Thomas-Fermi screening gives $-0.061$ eV, a 6% reduction. About two thirds of it comes from $q>2k_F$, and with the Lindhard response the reduction is below 3%. Screening at 300 K changes the shift by less than 1%.

**Polar lattice.** If the ions could not follow at all, $\varepsilon_\infty$ would replace $\varepsilon$. As $\kappa/\varepsilon\propto\varepsilon^{-3/2}$, the shift would be $-0.155$ eV. A lattice with a longitudinal phonon energy of 0.092 eV, treated at each frequency together with Lindhard response and recoil, gives $-0.059$ eV. This is a second-order value. The hole-phonon coupling constant $\sqrt{M/2\omega_{LO}}\,(1/\varepsilon_\infty-1/\varepsilon)$ is 1.2, and the polaron energy of the undoped crystal that is subtracted, $-0.11$ eV, is larger than the result, so higher orders may change it. The result is then a difference between doped and undoped crystals, so the argument that recoil can only weaken the shift no longer applies.

**Limit at low density.** Linear response fails if an electron binds to the hole. With reduced mass $\mu_r=mM/(m+M)$ and pair radius $a=\varepsilon/\mu_r$, the zero-energy equation in $x=\kappa r$ is $u''=-(2/\kappa a)(e^{-x}/x)u$. Its numerical solution allows a bound state for $\kappa a<1.19$. Here $\kappa a=2.43$. With zero-temperature Thomas-Fermi screening, $\kappa\propto n^{1/6}$, and the threshold is reached at a density smaller by $(2.43/1.19)^6\approx70$, near $1.4\times10^{18}\ \mathrm{cm^{-3}}$. The Fermi energy, 0.39 eV in the example, has by then fallen below the thermal energy at 300 K, so the degenerate formula fails there. Thermal Thomas-Fermi screening at 300 K is weaker and puts the threshold near $4\times10^{18}\ \mathrm{cm^{-3}}$.

**The real material.** Real donors are separate charges, and at this density smearing them into a uniform background is a severe approximation. For independently placed donors, each with potential $e^{-\kappa r}/(\varepsilon r)$, the variance is

$$n\int\frac{e^{-2\kappa r}}{\varepsilon^2r^2}d^3r=\frac{4\pi n}{\varepsilon^2}\,\frac1{2\kappa}=\frac{2\pi n}{\varepsilon^2\kappa}.$$

Its square root is 0.13 eV, twice the static shift. The fluctuation has zero mean, but it broadens the band edge, and a heavy hole can settle where the potential is low. With only 0.16 donors per volume $\kappa^{-3}$ the distribution is skewed. Much of the variance comes from rare repulsive close approaches, while the low side is bounded by $-4\pi n/(\varepsilon\kappa^2)=-0.26$ eV and falls below $-0.15$ eV at only about 1% of positions. The value $-0.065$ eV is therefore only a static Thomas-Fermi estimate of the electron-gas part of the hole energy. It is not the whole gap narrowing, which also contains the shift of the conduction band and the effect of the donors. The numerical output lists the remaining values.

## Computed values

```
Rough typical inputs, n-type GaN
electron density: 1e+20 cm^-3
electron mass: 0.2 m0
hole mass: 1.5 m0
static dielectric constant: 9.5
high-frequency dielectric constant: 5.3
band gap: 3.4 eV
LO phonon energy: 0.092 eV
temperature of use: 300 K
volume per formula unit: 0.023 nm^3
cell-scale exchange integral: 1 eV
Static model
Fermi wave number: 1.436 nm^-1
Fermi energy: 0.3928 eV
inverse screening length: 0.8529 nm^-1
screening length: 1.173 nm
screening length, converted: 11.73 angstrom
hole-cloud interaction: -0.1293 eV
cloud Coulomb cost (grid): 0.03232 eV
cloud kinetic cost (grid): 0.03232 eV
STATIC HOLE SHIFT: -0.06464 eV
static shift at 2e+19 cm^-3: -0.04943 eV
static shift at 5e+19 cm^-3: -0.05758 eV
static shift at 2e+20 cm^-3: -0.07255 eV
Exchange with majority electrons (magnitudes)
interband dipole length: 0.212 nm
hole, long-range part: 0.0022 eV
hole, cell-scale estimate: 0.0011 eV
conduction electron at k=0: 0.242 eV
Shift with one neglected effect restored
300 K screening: -0.06452 eV
nonparabolic mass at Fermi level: 0.226 m0
nonparabolic band: -0.0688 eV
static band mixing: -0.0608 eV
nonlinear Thomas-Fermi: -0.075 eV
Lindhard, fixed hole: -0.0521 eV
Lindhard + Hubbard field: -0.0541 eV
Lindhard + recoil, M=1.5 m0: -0.0479 eV
Lindhard + recoil, M=0.5 m0: -0.0435 eV
Lindhard + recoil + polar lattice: -0.059 eV
frozen ions, Thomas-Fermi: -0.155 eV
Other checks of the regime
rms random-donor potential: 0.13 eV
pair radius / screening length: 2.43
largest ratio that still binds: 1.191
ring: recoil / fixed-hole energy: 0.771
```
